Dear colleague,

To classify the phonons of a crystal at the zone centre, you need its point group and, for each set of equivalent atoms, the site group of one of them. The rest is a scalar product of characters taken over the site group. Below I derive this rule, which is the content of the correlation method, and then apply it to the MgAl₂O₄ tunnel oxide of a memory stack.

1. PREMISES AND CONVENTIONS

The crystal is infinite, perfectly ordered and unstrained, and its atoms move harmonically. Its space group is G, and T is the subgroup of lattice translations. I treat wave vector q = 0 with zero macroscopic electric field, so that the force constants have the full symmetry of the crystal.

At q = 0 all atoms that differ by a lattice translation move alike. Such a set of atoms is called a sublattice; there are N of them, one for each atom of the primitive cell. A motion is a list of N vectors u(s), one for each sublattice s, so the displacement space has dimension 3N. Complex amplitudes are allowed when representations are counted.

A lattice translation changes neither the sublattice labels nor the vectors. What acts on the displacements is therefore the factor group P = G/T. All members of a coset gT have the same rotation part, a 3×3 orthogonal matrix R(g), proper or improper. An operation whose rotation part is the identity is a lattice translation, so different elements of P have different matrices R(g), and P is isomorphic to the point group of the crystal. This holds with screw axes and glide planes too: their fractional translations enter through the way sublattices are exchanged.

I write v(g) = tr R(g) for the character of the vector representation V of P. The irreducible representations of P are Γᵢ, with characters χᵢ and dimensions dᵢ. A star denotes complex conjugation, and |P| is the number of elements of P.

An operation g carries the atom on s to the sublattice gs and turns its displacement. This defines the action D(g):

(D(g)u)(gs) = R(g) u(s).     (1)

2. THE SITE GROUP INSIDE P

A Wyckoff orbit X is a set of sublattices that P carries into one another. Choose one of them, s, and one atom on it, at the point r. The site group consists of the operations of G that leave r fixed. Let H be the subgroup of P that maps the sublattice s to itself. These two groups are isomorphic, for two reasons.

First, two site operations in the same coset of T differ by a lattice translation that fixes r, and this translation is zero. The map from the site group to P therefore loses nothing.

Second, if gT maps s to itself, then g moves r to r + t with t a lattice vector. The operation "g, then translation by −t" fixes r and belongs to the same coset. Every element of H thus comes from a site operation.

Next, gs = g′s holds when g⁻¹g′ lies in H. The sublattices of X therefore correspond one to one to the left cosets of H in P, and their number is

|X| = |P|/|H|.     (2)

3. THE DISPLACEMENTS FORM AN INDUCED REPRESENTATION

Displacements of the orbit X form the direct sum of |X| three-dimensional spaces, one for each sublattice. By (1), H maps the space at s to itself through the matrices R(h), which is V restricted to H. The other elements of P carry this space to the spaces at the other sublattices. A representation built in this way is by definition the one induced from H to P by the vector representation of H.

Its character follows from (1). A sublattice moved by g contributes an off-diagonal block to D(g), hence nothing to the trace. A sublattice that stays contributes tr R(g). With n(g) the number of sublattices of X that g maps to themselves,

χ_X(g) = n(g) v(g).     (3)

4. RECIPROCITY BY CHARACTERS

The orthogonality of characters gives the multiplicity of Γᵢ on the orbit:

mᵢ = (1/|P|) Σ_{g in P} χᵢ(g)* n(g) v(g).

Write n(g) as a sum over sublattices s′, with a term 1 whenever g belongs to the stabiliser H(s′), and exchange the two sums:

mᵢ = (1/|P|) Σ_{s′ in X} Σ_{g in H(s′)} χᵢ(g)* v(g).

If s′ = as, then H(s′) = aHa⁻¹. Since χᵢ and v are both constant on conjugacy classes, the inner sum has the same value for each s′. There are |P|/|H| of these equal terms, so

mᵢ = (1/|H|) Σ_{h in H} χᵢ(h)* v(h).     (4)

This is Frobenius reciprocity for phonons. A sum over the whole point group, with its count of unmoved atoms, has become a sum over the site group of one atom.

To see the correlation table in (4), decompose both factors into the irreducible representations α of H. Let V restricted to H contain α a(α) times, and let Γᵢ restricted to H contain it cᵢ(α) times. Orthogonality in H turns (4) into

mᵢ = Σ_α a(α) cᵢ(α).     (5)

The numbers cᵢ(α) are the entries of the correlation table between P and H, and the numbers a(α) say how x, y and z transform at the site. The "overlap" of the two restricted representations is this sum of products: a site species that occurs twice in one factor counts twice.

5. RECIPROCITY AS A RECIPE FOR DRAWING MODES

Formula (4) counts modes; the same theorem also constructs them. Let f be a linear map from Γᵢ to the displacements of the one atom on s that respects the site group, f(he) = R(h) f(e) for each e in Γᵢ and h in H. For each sublattice s′ choose an element a of P with as = s′, and define the pattern

u_e(s′) = R(a) f(a⁻¹e).     (6)

The choice of a does not matter. Another choice is ah with h in H, and R(a)R(h) f(h⁻¹a⁻¹e) = R(a) f(a⁻¹e).

The pattern transforms as Γᵢ. By (1), D(g)u_e has at gs′ the value R(g)R(a) f(a⁻¹e). The element ga carries s to gs′, and this value equals R(ga) f((ga)⁻¹ge), which is u_{ge}(gs′). Hence D(g)u_e = u_{ge}.

Conversely, take any linear map e → u_e that satisfies D(g)u_e = u_{ge}. Its component at s, f(e) = u_e(s), respects the site group, and the symmetry then fixes the components elsewhere through (6). The maps f and the symmetry-adapted patterns are therefore in one-to-one correspondence. The number of independent maps f is the sum (5), because Schur's lemma gives a(α)cᵢ(α) independent maps for each site species α.

6. FROM MULTIPLICITIES TO FREQUENCIES

Let Φ be the real symmetric matrix of force constants at q = 0, with energy ½uᵀΦu per cell. Symmetry leaves this energy unchanged, so D(g)ᵀΦD(g) = Φ. As D(g) is orthogonal, Φ commutes with D(g). Atoms of one orbit have equal masses, so the diagonal mass matrix M commutes with D(g) as well, and so does the dynamical matrix M^(−1/2) Φ M^(−1/2), whose eigenvalues are the squared frequencies.

Now add the mᵢ of all orbits, and suppose that the Γᵢ can be written with real matrices and are irreducible over the complex numbers. This is so for the cubic group O_h used below. By Schur's lemma the dynamical matrix then splits into one symmetric mᵢ×mᵢ block for each species, repeated dᵢ times. Species i thus has mᵢ levels, each dᵢ-fold degenerate. Two levels that happen to coincide are still counted as two.

Three of the 3N modes are uniform translations, u(s) the same for all s. They cost no energy, and by (1) they transform as V. One copy of V has to be removed to obtain the optical modes.

7. THE CUBIC CHARACTERS, AND A TEST ON PEROVSKITE

The group O_h has 48 elements: 24 rotations, and the products of these with the inversion i. The characters of the rotations are

          E   8C₃   3C₂   6C₄   6C₂′
A₁        1    1     1     1     1
A₂        1    1     1    −1    −1
E         2   −1     2     0     0
T₁        3    0    −1     1    −1
T₂        3    0    −1    −1     1

Here C₂ and C₄ turn about cube edges, C₃ about body diagonals and C₂′ about face diagonals. Multiplication by i turns these five classes into i, 8S₆, 3σ_h, 6S₄ and 6σ_d, in this order. A species with subscript g has the same character on the product as on the rotation; one with subscript u has the opposite character. The vector representation is T₁u, with

v = 3, 0, −1, 1, −1 on the rotations and −3, 0, 1, −1, 1 on the other five classes.

Take an ideal cubic perovskite ABX₃ with A at the cube corners, B at the body centre and X at the face centres. The sites of A and B have the full group O_h. For H = P, (4) is the scalar product of χᵢ with the irreducible character v, so each of these atoms gives one T₁u.

The site group of X is D₄h, of order 16, and (2) gives three sublattices. Its eight rotations are E, two C₄, three C₂ and two C₂′; its other eight elements are their products with i. Since v is odd under inversion, the g species drop out, while for a u species the two halves of the sum are equal:

mᵢ = (1/8) [3χᵢ(E) − 3χᵢ(C₂) + 2χᵢ(C₄) − 2χᵢ(C₂′)].

For T₁u this is (9 + 3 + 2 + 2)/8 = 2, and for T₂u it is (9 + 3 − 2 − 2)/8 = 1. These account for 3·2 + 3·1 = 9 dimensions, all that three atoms have, so no other species occurs. The sum over the three orbits is

Γ(perovskite) = 4T₁u + T₂u.

This includes the acoustic T₁u; the optical modes are 3T₁u + T₂u.

8. WHICH MODES LIGHT CAN REACH

To first order in the displacements, the dipole moment of a cell is a linear map from displacements to V that respects P. By Schur's lemma it vanishes on each species not contained in V. In O_h, infrared absorption by one phonon is therefore allowed for T₁u and forbidden for the other species.

For first-order Raman scattering off resonance, the dipole moment is replaced by the change of the polarisability, a symmetric tensor that transforms as the products of two coordinates. These six products split into x² + y² + z², which is A₁g; the pair x² − y² and 2z² − x² − y², which is Eg; and yz, zx, xy, which is T₂g. These three species are allowed, and the others are forbidden. "Allowed" means that symmetry does not force the intensity to vanish.

9. THE SPINEL MgAl₂O₄

I model the oxide as an ideal normal spinel, with space group Fd3̄m and point group O_h. All Mg atoms are on the Wyckoff orbit 8a with site group T_d, all Al atoms on 16d with site group D₃d, and all O atoms on 32e with site group C₃v. Site exchange between Mg and Al is excluded by this premise. The orders of the site groups are 24, 12 and 6, so (2) gives 2 Mg, 4 Al and 8 O sublattices: two formula units in the primitive cell.

To use (4) we need the O_h class of each site operation.

Mg: T_d consists of E, 8C₃, 3C₂, 6S₄ and 6σ_d. With the values of v,

mᵢ(Mg) = (1/24) [3χᵢ(E) − 3χᵢ(C₂) − 6χᵢ(S₄) + 6χᵢ(σ_d)].

Al: the threefold axis of D₃d is a body diagonal. Its three twofold axes are perpendicular to this diagonal. A cube edge is not, since (1,0,0)·(1,1,1) = 1, so they are of type C₂′. The products with i complete the group, and the products of i with C₂′ are σ_d. Hence

mᵢ(Al) = (1/12) [3χᵢ(E) − 3χᵢ(C₂′) − 3χᵢ(i) + 3χᵢ(σ_d)].

O: the three mirror planes of C₃v contain a body diagonal, so their normals are perpendicular to it. By the same argument they are of type σ_d, and

mᵢ(O) = (1/6) [3χᵢ(E) + 3χᵢ(σ_d)].

In all three formulas the threefold operations have dropped out because v(C₃) = v(S₆) = 0.

As a worked line, take T₂g, with χ(E) = 3, χ(C₂) = −1, χ(S₄) = −1, χ(C₂′) = 1, χ(i) = 3 and χ(σ_d) = 1. Mg gives (9 + 3 + 6 + 6)/24 = 1, Al gives (9 − 3 − 9 + 3)/12 = 0, and O gives (9 + 3)/6 = 2. The same sums for all ten species yield

         Mg   Al   O   all
A₁g      0    0    1    1
A₂g      0    0    0    0
Eg       0    0    1    1
T₁g      0    0    1    1
T₂g      1    0    2    3
A₁u      0    0    0    0
A₂u      0    1    1    2
Eu       0    1    1    2
T₁u      1    2    2    5
T₂u      0    1    1    2

In one line,

Γ(spinel) = A₁g + Eg + T₁g + 3T₂g + 2A₂u + 2Eu + 5T₁u + 2T₂u.

Weighted with the dimensions of the species, the last column adds up to 42, which is 3N for the 14 atoms of the primitive cell. The oxygen column can also be checked against (3). A mirror σ_d leaves 4 of the 8 oxygen sublattices in place and has v = 1, so the character must be 4. The column gives 1 + 0 − 1 + 2 from the g species and 1 + 0 + 2 − 1 from the u species, which is indeed 4.

Two statements about eigenvectors follow without any force constant. The Al column has no g species, so the Al atoms are at rest in every Raman-allowed mode. And A₁g occurs once, on oxygen alone. For this species (6) starts from a vector that C₃v leaves unchanged, which lies along the threefold axis of the site. Each O atom therefore moves along its own body diagonal, while Mg and Al are at rest. The block of the dynamical matrix is a single number, a force constant divided by the oxygen mass, so at fixed force constants this frequency does not depend on the masses of Mg and Al.

Removing the acoustic T₁u leaves 16 optical levels. Of these, 4 are infrared-allowed (T₁u), 5 are Raman-allowed (A₁g + Eg + 3T₂g), and 7 are allowed in neither (T₁g + 2A₂u + 2Eu + 2T₂u). For this ordered model at q = 0 and zero macroscopic field, your first-order spectra can thus show at most 4 infrared and 5 Raman phonon frequencies.